# Critical Radius and Barrier of an Island on a Regrowth Facet, part 2

A layer made amorphous by ion implantation is annealed and regrows onto the intact crystal below. On a flat facet each new crystal layer must start as a small island. The model takes a circular island of radius $r$ and height $h$ on a facet without steps nearby. Its edge is a step with free energy $b$ per length, independent of direction and radius. Strain and the density difference between the phases are left out, and $r$ is continuous.

The free energy per volume of the amorphous phase minus that of the crystal is $\Delta g$, positive when regrowth is favoured. $G(r)$ is the free energy of the facet with the island minus that without it:

$$
G(r)=2\pi b\,r-\pi h\,\Delta g\,r^2 .
$$

The critical radius and the barrier are

$$
r^* = \frac{b}{h\,\Delta g}, \qquad G^* = \frac{\pi b^2}{h\,\Delta g}.
$$

It follows that $G^*=\pi b\,r^*$, and the curve is a parabola about its top:

$$
G(r)=G^*-\pi h\,\Delta g\,(r-r^*)^2 .
$$

With volume $\Omega$ per atom, the critical island contains

$$
n^*=\frac{\pi (r^*)^2h}{\Omega}
$$

atoms. If the step is a wall of ordinary interface with free energy $\gamma$ per area, then $b=\gamma h$, and

$$
r^*=\frac{\gamma h}{h\,\Delta g}=\frac{\gamma}{\Delta g},\qquad
G^*=\frac{\pi\gamma^2h^2}{h\,\Delta g}=\frac{\pi\gamma^2h}{\Delta g}.
$$

The closing list of values also covers changes of the critical outline, $r(\theta)=r^*+a\cos m\theta$, with angle $\theta$, small amplitude $a$ and whole number $m\ge1$. They cost

$$
\delta G=\frac{\pi b\,m^2a^2}{2r^*}-\frac{b}{r^*}\,\frac{\pi a^2}{2}
=\frac{\pi b\,a^2}{2r^*}\,(m^2-1),
$$

while uniform growth by $a$ gives $-\pi h\,\Delta g\,a^2$. In that list `dg` stands for $\Delta g$.

The example, with rough values for implanted silicon on a (111) facet, has $h=3.0$ angstrom, $b=0.060$ eV/angstrom, a release of $0.10$ eV per atom and $\Omega=20$ angstrom$^3$. Hence $\Delta g=0.0050$ eV/angstrom$^3$, $h\,\Delta g=0.015$ eV/angstrom$^2$, $r^*=4.0$ angstrom, $G^*=0.754$ eV and $n^*=7.5$. Other symbols are defined where they first appear.

## Growth, competition and limits

The symbols carry over from the first half. An island of radius $r$ and height $h$ has the free energy $G(r)=2\pi b\,r-\pi h\,\Delta g\,r^2$, where $b$ is the step energy per length and $\Delta g$ the free energy released per volume. Its maximum lies at $r^*=b/(h\,\Delta g)$ and has the height $G^*=\pi b^2/(h\,\Delta g)$. The example has $r^*=4.0$ angstrom, $G^*=0.754$ eV and $n^*=7.5$ atoms in the critical island. The volume per atom is $\Omega$.

At the anneal temperature $T$ an island gains and loses atoms at random, so $r^*$ is not a sharp border. Let $G_n$ be the free energy of an island of $n$ atoms and $k$ the Boltzmann constant. Atoms join one at a time at a rate $u$, taken to be the same for all sizes. They leave an island of $n$ atoms at a rate $d_n$. In equilibrium the island sizes would have weights $w_n=e^{-G_n/kT}$, and each gain would be balanced by the reverse loss, $u\,w_{n-1}=d_n\,w_n$. This condition of detailed balance fixes the loss rate:

$$
d_n=u\,e^{(G_n-G_{n-1})/kT}.
$$

Let $Q_n$ be the chance that an island of $n$ atoms reaches a large size $N$ before it vanishes, so that $Q_0=0$ and $Q_N=1$. The next event is a gain with probability $u/(u+d_n)$ and a loss with probability $d_n/(u+d_n)$. Therefore

$$
Q_n=\frac{u\,Q_{n+1}+d_n\,Q_{n-1}}{u+d_n}.
$$

Multiplying by $u+d_n$ and collecting terms gives

$$
u\,(Q_{n+1}-Q_n)=d_n\,(Q_n-Q_{n-1}).
$$

Each difference is the one before it times $d_n/u=e^{(G_n-G_{n-1})/kT}$. Repeating this down to $n=0$, where $G_0=0$, multiplies the exponentials and leaves

$$
Q_{n+1}-Q_n=Q_1\,e^{G_n/kT}.
$$

Summing the differences from $0$ to $n-1$ gives $Q_n$, and the condition $Q_N=1$ fixes $Q_1$:

$$
Q_n=\frac{\sum_{j=0}^{n-1}e^{G_j/kT}}{\sum_{j=0}^{N-1}e^{G_j/kT}} .
$$

The largest terms belong to sizes near the top of the barrier. An island well below the top has collected little of the sum and will probably vanish. One well above it has collected most of the sum and will probably grow.

At $850$ K, $kT$ is $0.0732$ eV. With $N=60$ the chance of growth is $0.04$ for $4$ atoms, $0.41$ for $8$ atoms and $0.94$ for $15$ atoms. Half the critical size therefore nearly always fails and twice the critical size nearly always succeeds, in this model. Near $n^*$ the outcome is open.

The chance at $8$ atoms is below one half although $8$ is slightly more than $n^*$. The reason lies in the shape of the barrier. Because $n$ is proportional to $r^2$, the parabola of the first half becomes

$$
G_n=G^*-G^*\left(\sqrt{n/n^*}-1\right)^2 .
$$

The square root rises more slowly at large $n$, so $G_n$ falls more slowly above $n^*$ than below it. More of the sum then lies on the side of the larger islands, which an island of critical size has still to cross.

The same model gives the rate at which new islands form. Let $c_n$ be the mean number of islands of $n$ atoms per site, and let $c_0=1$ stand for the bare site. Islands that reach $N$ are counted as grown and removed, so $c_N=0$. In a steady state the net flow $J$ from size $n$ to $n+1$ is the same for all $n$. With detailed balance it is

$$
J=u\,c_n-d_{n+1}c_{n+1}
=u\,w_n\left(\frac{c_n}{w_n}-\frac{c_{n+1}}{w_{n+1}}\right).
$$

Divide by $u\,w_n$ and add the equations from $n=0$ to $N-1$. On the right all terms cancel except the first and the last, which are $1$ and $0$. Hence

$$
J=\frac{u}{\sum_{j=0}^{N-1}e^{G_j/kT}} .
$$

The sum is governed by its largest terms, so $J$ is roughly $u\,e^{-G^*/kT}$, divided by the approximate number of sizes that lie near the top. In the example $G^*/kT=10.3$ and $e^{-G^*/kT}=3.4\times10^{-5}$.

The rate $u$ has an activation energy of its own, because an atom must break and remake bonds to pass from the amorphous phase to the crystal. The temperature dependence of $J$ therefore contains that energy as well as a part from $G^*$. Since $\Delta g$ changes with temperature, $G^*$ does too, and the slope of $\ln J$ against $1/kT$ does not give the simple sum of the two energies. The barrier derived here is the part due to the step, and it should not be identified with the whole activation energy of regrowth.

How much of $G^*$ shows up in the speed of the facet depends on the facet's size. Let $I$ be the number of new islands per area and time, which is $J$ divided by the area of a site, and let $v$ be the speed at which steps advance. On a small facet of area $A$ a single island covers everything before the next one forms. The facet then moves by $h$ each time an island appears, at the speed $hIA$, and the full $G^*$ enters.

On a large facet many islands grow at once and merge. In a time $t$ one island covers an area of order $(vt)^2$, and about one island forms on that area when $I\,(vt)^2\,t$ is of order one. This gives $t\sim(Iv^2)^{-1/3}$, and the speed of the facet is

$$
\frac{h}{t}\sim h\,(I\,v^2)^{1/3}.
$$

Since $I$ enters with the power one third, only $G^*/3$ enters the exponent through nucleation. Numerical factors are left out of this estimate.

Steps already present on the facet can make nucleation unnecessary. If neighbouring steps are a distance $l$ apart, they sweep the terrace between them in a time of order $l/v$. The number of islands that form on an area $l^2$ in that time is of order $I\,l^3/v$. When this number is much smaller than one, the old steps carry the growth and $G^*$ has little influence on the speed. When it is much larger than one, islands dominate.

Islands on the facet also compete with crystal grains that form inside the amorphous layer, away from the template. Take such a grain to be a sphere of radius $R$ with the interface energy $\gamma$ per area. Its surface is entirely new, so its free energy is

$$
G_s(R)=4\pi\gamma R^2-\frac{4}{3}\pi\,\Delta g\,R^3 .
$$

The derivative is $8\pi\gamma R-4\pi\,\Delta g\,R^2$. Apart from $R=0$ it vanishes at

$$
R^*=\frac{2\gamma}{\Delta g}.
$$

At this radius the surface costs $16\pi\gamma^3/(\Delta g)^2$ and the volume gives back $32\pi\gamma^3/[3(\Delta g)^2]$. The barrier is the difference:

$$
G_s^*=\frac{(48-32)\,\pi\gamma^3}{3(\Delta g)^2}
=\frac{16\pi\gamma^3}{3(\Delta g)^2}.
$$

To compare the two barriers, assume again that the step is a wall of ordinary interface, $\gamma=b/h$. The island then has $G^*=\pi\gamma^2h/\Delta g$ and $r^*=\gamma/\Delta g$, and the ratio is

$$
\frac{G_s^*}{G^*}=\frac{16\,\gamma}{3h\,\Delta g}=\frac{16\,r^*}{3h}.
$$

The sphere has the higher barrier whenever $r^*$ exceeds $3h/16$. That length is smaller than an atom for a one-layer step, so within the range of the continuum model the island has the lower barrier. The template supplies the crystal plane on which the island rests, while the sphere must build all of its surface.

In the example $\gamma=0.060/3.0=0.020$ eV/angstrom$^2$. The critical sphere has a radius of $8.0$ angstrom and a barrier of $5.36$ eV, which is $7.1$ times that of the island. An amorphous layer offers more sites for grains than the facet offers for islands, but at $850$ K a difference of several electronvolts outweighs any realistic ratio of site numbers. This conclusion holds for a clean amorphous phase. A foreign particle or a surface that lowers the cost of a grain would lower $G_s^*$.

A closer competitor is an island that is stacked wrongly on the facet, as in a twin. Let the faulty plane beneath it cost a free energy $f$ per area, and let its step energy be the same $b$. The fault adds $\pi r^2f$, so that

$$
G_f(r)=2\pi b\,r-\pi\,(h\,\Delta g-f)\,r^2 .
$$

This is the earlier expression with $h\,\Delta g$ replaced by $h\,\Delta g-f$. If $f$ is smaller than $h\,\Delta g$, the barrier is $\pi b^2/(h\,\Delta g-f)$, and it exceeds that of the correct island by

$$
\frac{\pi b^2}{h\,\Delta g-f}-\frac{\pi b^2}{h\,\Delta g}
=G^*\,\frac{f}{h\,\Delta g-f}.
$$

When this excess is small compared with $kT$, wrong islands form almost as often as correct ones, provided that the attachment rates are alike. If $f$ exceeds $h\,\Delta g$, the wrong island has no critical size and does not grow.

The simplifications of the model can be sized with the example's numbers. The largest effect among those estimated here comes from the edge energy of a very small island. A strongly curved step need not cost the same per length as a straight one. A simple correction replaces $b$ by $b(1-\delta/r)$, where $\delta$ is a length of atomic size. The edge then costs

$$
2\pi r\,b\left(1-\frac{\delta}{r}\right)=2\pi b\,r-2\pi b\,\delta .
$$

The correction does not depend on $r$. It leaves the critical radius unchanged and shifts the barrier by $-2\pi b\,\delta$. Relative to $G^*=\pi b\,r^*$ the shift is $-2\delta/r^*$.

For an assumed $\delta=1.0$ angstrom the shift is $-0.377$ eV, half of the barrier. A negative $\delta$ would raise the barrier by as much. Since the correction is meant for $r$ much larger than $\delta$, and $r^*$ is only four times $\delta$, this result shows how uncertain the barrier is and does not improve it.

Replacing the circle by a regular hexagon matters less, if the step energy stays the same. For a figure with perimeter $ps$ and area $qs^2$ at the scale $s$, the free energy is $b\,p\,s-h\,\Delta g\,q\,s^2$. Its maximum lies at $s=bp/(2h\,\Delta g\,q)$, and the barrier is

$$
\frac{b^2p^2}{2h\,\Delta g\,q}-\frac{b^2p^2}{4h\,\Delta g\,q}
=\frac{b^2p^2}{4q\,h\,\Delta g}.
$$

A circle has $p=2\pi$ and $q=\pi$, which returns the factor $\pi$. A regular hexagon of side $s$ has $p=6$ and $q=3\sqrt3/2$, which gives $2\sqrt3$. Its barrier is $0.831$ eV, or $10$ percent above that of the circle. If steps along the sides of the hexagon are cheaper than others, their own lower $b$ belongs in the formula, and the hexagon may then be the easier shape.

The barrier is sensitive to the step energy because $b$ enters squared. Raising $b$ by $10$ percent at fixed $h$ and $\Delta g$ raises $G^*$ by $21$ percent.

Strain has a small effect here. If the new crystal is stretched by a fraction $e$ in both directions of the plane, the stress is $Me$ in each direction, where $M$ is the biaxial modulus. The stored energy per volume is half of stress times strain for each direction, together $Me^2$, and it reduces $\Delta g$. With rough values $M=1.0$ eV/angstrom$^3$ and $e=0.006$ this is $3.6\times10^{-5}$ eV/angstrom$^3$. The barrier rises by $0.7$ percent. For a (111) plane of silicon $M$ is nearer $1.4$ eV/angstrom$^3$, and the rise is then about $1$ percent.

Temperature changes $\Delta g$ as well, because the amorphous phase has the higher entropy. For an assumed difference of $0.2\,k$ per atom, an anneal $100$ K hotter lowers $\Delta g$ and raises the barrier by $1.8$ percent, with $b$ held fixed. Nucleation still becomes easier, because $kT$ grows by a larger fraction than $G^*$, and $G^*/kT$ falls.

Beside real silicon, the energy release, the atomic volume, the layer height and the temperature used here are of the usual size, while the step energy is the least certain input. Regrowth of silicon has an activation energy of roughly $2.7$ eV, well above the $0.75$ eV found here, so $G^*$ alone cannot account for it. Real wafers can break the assumption of a facet without steps. A slight miscut or a boundary left rough by the implant supplies steps, and where these are dense enough to carry the growth, the nucleation barrier has little influence on the regrowth speed. On a facet that is truly flat, the barrier found here remains a rough estimate: a curvature correction of atomic size can change it by half, and any error in the step energy enters squared. The numerical output lists the values used.

## Calculated quantities

```
island height h = 3.0 angstrom
step energy b = 0.060 eV/angstrom
energy released per atom = 0.10 eV
volume per atom = 20.0 angstrom^3
driving energy dg = 0.0050 eV/angstrom^3
h*dg = 0.0150 eV/angstrom^2
temperature = 850 K, kT = 0.0732 eV
critical radius, formula = 4.0000 angstrom
critical radius, numerical = 4.0000 angstrom
critical radius = 0.400 nm
edge cost at critical radius = 1.5080 eV
volume gain at critical radius = 0.7540 eV
barrier, formula = 0.7540 eV
barrier, numerical = 0.7540 eV
barrier = 0.02771 hartree
G at r = 2.0 angstrom: 0.5655 eV
G at r = 6.0 angstrom: 0.5655 eV
G at r = 8.0 angstrom: 0.0000 eV
G at r = 10.0 angstrom: -0.9425 eV
atoms in critical island = 7.54
barrier/kT = 10.29
Boltzmann factor of barrier = 3.38e-05
chance to grow from 4 atoms = 0.042
chance to grow from 8 atoms = 0.407
chance to grow from 15 atoms = 0.942
outline change amplitude = 0.02 angstrom
uniform growth: energy change = -1.885e-05 eV
outline mode m=2: energy change = 2.827e-05 eV
outline mode m=3: energy change = 7.540e-05 eV
interface energy gamma = b/h = 0.0200 eV/angstrom^2
sphere critical radius = 8.000 angstrom
sphere barrier = 5.362 eV
sphere barrier / island barrier = 7.11
curvature length d = 1.0 angstrom
curvature: barrier shift = -0.377 eV
curvature: barrier change = -50.0 percent
hexagon: barrier = 0.8314 eV
hexagon: barrier change = 10.3 percent
b raised 10 percent: barrier change = 21.0 percent
biaxial modulus M = 1.0 eV/angstrom^3
linear misfit e = 0.006 (no unit)
strain energy density = 3.60e-05 eV/angstrom^3
strain: barrier change = 0.73 percent
entropy difference = 0.2 k_B per atom
100 K hotter, b fixed: barrier change = 1.75 percent
```
